# Spin-orbit correction to a scalar-relativistic metal–iodine bond energy: verification in Python

```python
"""
Result under test: a scalar-relativistic energy for MI -> M + I (closed-shell
MI, metal atom M in an S state) is too large by about Delta/3, where Delta is
the 2P(1/2) - 2P(3/2) splitting of iodine. In the model used
here, where spin-orbit coupling acts only within the iodine 5p shell, the
molecule's second-order spin-orbit energy gives back a small part of this.

Symbols
  zeta      spin-orbit constant of the iodine 5p shell, H_SO = zeta * sum l.s
  ionic     energy of M+ I- relative to neutral M(s1) I(p5), in eV
  hopping   one-electron coupling between metal s and iodine p_z, in eV
  D         bond energy: separated minus bonded ground-state energy
Determinants are bit strings; spin orbital number = 2 * orbital + spin,
with orbitals ordered p_x, p_y, p_z, s.
"""
import numpy as np
from scipy import constants as const

EV_PER_CM = const.h * const.c * 100 / const.e
KJ_PER_CM = const.h * const.c * 100 * const.N_A / 1000
KJ_PER_EV = const.e * const.N_A / 1000
K_EV = const.k / const.e


def one_body_matrix(h, determinants):
    """Matrix of sum h[p,q] a+_p a_q, with fermion signs."""
    index = {d: i for i, d in enumerate(determinants)}
    matrix = np.zeros((len(index), len(index)), dtype=complex)
    for d in determinants:
        for q in range(len(h)):
            if not (d >> q) & 1:
                continue
            removed = d ^ (1 << q)
            sign_q = (-1) ** bin(d & ((1 << q) - 1)).count("1")
            for p in range(len(h)):
                if (removed >> p) & 1:
                    continue
                new = removed | (1 << p)
                sign_p = (-1) ** bin(removed & ((1 << p) - 1)).count("1")
                if new in index:
                    matrix[index[new], index[d]] += sign_p * sign_q * h[p, q]
    return matrix


# Angular momentum in real p orbitals: (l_k)_ab = -i epsilon_kab
levi = np.zeros((3, 3, 3))
for a, b, c in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    levi[a, b, c] = 1
    levi[a, c, b] = -1
orbital_l = [-1j * levi[k] for k in range(3)]
spin_s = [np.array([[0, 1], [1, 0]], dtype=complex) / 2,
          np.array([[0, -1j], [1j, 0]], dtype=complex) / 2,
          np.array([[1, 0], [0, -1]], dtype=complex) / 2]
l_dot_s = sum(np.kron(orbital_l[k], spin_s[k]) for k in range(3))
total_j = [np.kron(orbital_l[k], np.eye(2)) + np.kron(np.eye(3), spin_s[k])
           for k in range(3)]

# ---------- free iodine atom ----------
one_electron = np.linalg.eigvalsh(l_dot_s)
assert np.allclose(one_electron, [-1, -1, .5, .5, .5, .5], atol=1e-12)
p5 = [d for d in range(64) if bin(d).count("1") == 5]
atom_so = one_body_matrix(l_dot_s, p5)
levels, vectors = np.linalg.eigh(atom_so)
assert np.allclose(levels, [-.5, -.5, -.5, -.5, 1, 1], atol=1e-12)
j_squared = sum(np.linalg.matrix_power(one_body_matrix(j, p5), 2)
                for j in total_j)
j2_values = np.real(np.diag(vectors.conj().T @ j_squared @ vectors))
assert np.allclose(j2_values, [3.75] * 4 + [0.75] * 2, atol=1e-10)
assert np.allclose(np.diag(atom_so), 0, atol=1e-12)   # real-orbital holes
assert abs(one_body_matrix(l_dot_s, [63])[0, 0]) < 1e-12  # filled shell

splitting_cm = 7603.0
zeta_cm = splitting_cm / (levels[-1] - levels[0])
atom_shift_cm = (np.mean(levels) - levels[0]) * zeta_cm
assert abs(atom_shift_cm - splitting_cm / 3) < 1e-6
atom_shift_kj = atom_shift_cm * KJ_PER_CM
assert abs(atom_shift_kj - 30) < 1
zeta = zeta_cm * EV_PER_CM

# ---------- covalent-ionic model of the molecule ----------
molecule_dets = [d for d in range(256)
                 if bin(d).count("1") == 6 and bin(d >> 6).count("1") <= 1]
assert len(molecule_dets) == 13


def model_levels(ionic, hopping, so_constant):
    h = np.zeros((8, 8), dtype=complex)
    h[:6, :6] = so_constant * l_dot_s
    for spin in range(2):
        h[4 + spin, 6 + spin] = h[6 + spin, 4 + spin] = hopping
    diagonal = [ionic if (d >> 6) == 0 else 0.0 for d in molecule_dets]
    return np.linalg.eigvalsh(one_body_matrix(h, molecule_dets)
                              + np.diag(diagonal))


def analyse(ionic, hopping, ionic_separated):
    """Bond energies from diagonalisation, tested against the formulas."""
    apart_sr = model_levels(ionic_separated, 0.0, 0.0)
    apart_so = model_levels(ionic_separated, 0.0, zeta)
    assert np.allclose(apart_so[:8], -zeta / 2, atol=1e-10)
    bonded_sr = model_levels(ionic, hopping, 0.0)[0]
    bonded_so = model_levels(ionic, hopping, zeta)[0]
    d_sr = apart_sr[0] - bonded_sr
    d_so = apart_so[0] - bonded_so
    d_formula = -ionic / 2 + np.sqrt(ionic**2 / 4 + 2 * hopping**2)
    assert abs(d_sr - d_formula) < 1e-10
    weight = 2 * hopping**2 / (d_formula**2 + 2 * hopping**2)
    # covalent weight = 1 - dE/d(ionic), by finite difference
    step = 1e-4
    slope = (model_levels(ionic + step, hopping, 0.0)[0]
             - model_levels(ionic - step, hopping, 0.0)[0]) / (2 * step)
    assert abs(1 - slope - weight) < 1e-6
    # first- and second-order response to the spin-orbit constant
    small = 1e-3
    odd = (model_levels(ionic, hopping, small * zeta)[0]
           - model_levels(ionic, hopping, -small * zeta)[0]) / (2 * small)
    assert abs(odd) < 1e-7
    small = 1e-2
    even = (model_levels(ionic, hopping, small * zeta)[0]
            + model_levels(ionic, hopping, -small * zeta)[0]
            - 2 * bonded_sr) / (2 * small**2)
    second_order = -zeta**2 * weight / (2 * d_formula)
    assert abs(even / second_order - 1) < 1e-4
    root2 = np.sqrt(2)
    three_state = np.array([[ionic, root2 * hopping, 0],
                            [root2 * hopping, 0, zeta / root2],
                            [0, zeta / root2, zeta / 2]])
    assert abs(np.linalg.eigvalsh(three_state)[0] - bonded_so) < 1e-10
    return d_sr, d_so, weight, second_order, bonded_so - bonded_sr


ionic_bonded, hopping_bonded, ionic_apart = -1.5, 1.5, 4.5
d_sr, d_so, weight, second_order, molecule_shift = analyse(
    ionic_bonded, hopping_bonded, ionic_apart)
net_shift_kj = (d_sr - d_so) * KJ_PER_EV
assert abs(net_shift_kj - atom_shift_kj
           - molecule_shift * KJ_PER_EV) < 1e-6
assert 25 < net_shift_kj < atom_shift_kj

# Equally strong bond with equal covalent and ionic weights
hopping_covalent = d_sr / np.sqrt(2)
cov = analyse(0.0, hopping_covalent, ionic_apart)
assert abs(cov[0] - d_sr) < 1e-10 and abs(cov[2] - 0.5) < 1e-10
cov_net_kj = (cov[0] - cov[1]) * KJ_PER_EV
assert cov_net_kj < net_shift_kj

# ---------- temperature of use ----------
temperature = 800.0
kt = K_EV * temperature
atom_energies = levels * zeta
boltzmann = np.exp(-atom_energies / kt)
k_factor = boltzmann.sum() / len(levels)
delta = splitting_cm * EV_PER_CM
k_formula = (4 + 2 * np.exp(-delta / kt)) / 6 * np.exp(delta / (3 * kt))
assert abs(k_factor / k_formula - 1) < 1e-10
k_factor_net = k_factor * np.exp(molecule_shift / kt)
excited_fraction = boltzmann[4:].sum() / boltzmann.sum()
thermal_excitation_kj = excited_fraction * delta * KJ_PER_EV

wavenumber = 260.0
quantum_kj = wavenumber * KJ_PER_CM
zero_point_kj = quantum_kj / 2
rt_kj = const.R * temperature / 1000
n = np.arange(400)
vib_weights = np.exp(-n * quantum_kj / rt_kj)
vib_heat_kj = quantum_kj * (n * vib_weights).sum() / vib_weights.sum()
assert abs(vib_heat_kj - quantum_kj / np.expm1(quantum_kj / rt_kj)) < 1e-8
# two atoms: 5/2 RT each; diatomic: 7/2 RT plus vibrational heat
heat_content_kj = 5 * rt_kj - 3.5 * rt_kj - vib_heat_kj

# ---------- printed numbers ----------
print("FREE IODINE ATOM")
print(f"fine-structure splitting (input): {splitting_cm:.0f} cm^-1")
print(f"spin-orbit constant zeta: {zeta_cm:.1f} cm^-1")
print(f"spin-orbit constant zeta: {zeta:.4f} eV")
print(f"J=3/2 level from weighted mean: {levels[0]*zeta_cm:.1f} cm^-1")
print(f"J=1/2 level from weighted mean: {levels[-1]*zeta_cm:.1f} cm^-1")
print(f"atomic stabilisation: {atom_shift_cm:.1f} cm^-1")
print(f"atomic stabilisation: {atom_shift_cm*EV_PER_CM:.4f} eV")
print(f"atomic stabilisation: {atom_shift_kj:.2f} kJ/mol")
print("MODEL BOND, REGIME OF CuI VAPOUR")
print(f"ionic energy, bonded (input): {ionic_bonded:.1f} eV")
print(f"hopping, bonded (input): {hopping_bonded:.1f} eV")
print(f"ionic energy, separated (input): {ionic_apart:.1f} eV")
print(f"covalent weight: {weight:.4f}")
print(f"scalar bond energy: {d_sr:.4f} eV")
print(f"scalar bond energy: {d_sr*KJ_PER_EV:.1f} kJ/mol")
print("bond energy, atomic correction only: "
      f"{d_sr*KJ_PER_EV-atom_shift_kj:.1f} kJ/mol")
print(f"molecular shift, second order: {second_order*KJ_PER_EV:.2f} kJ/mol")
print(f"molecular shift, full model: {molecule_shift*KJ_PER_EV:.2f} kJ/mol")
print(f"bond energy with spin-orbit, full model: {d_so:.4f} eV")
print("bond energy with spin-orbit, full model: "
      f"{d_so*KJ_PER_EV:.1f} kJ/mol")
print(f"net lowering of bond energy: {net_shift_kj:.2f} kJ/mol")
print("MORE COVALENT BOND OF EQUAL SCALAR STRENGTH")
print(f"hopping: {hopping_covalent:.4f} eV; ionic energy: 0.0 eV")
print(f"covalent weight: {cov[2]:.4f}")
print(f"molecular shift, full model: {cov[4]*KJ_PER_EV:.2f} kJ/mol")
print(f"net lowering of bond energy: {cov_net_kj:.2f} kJ/mol")
print("TEMPERATURE OF USE AND NUCLEAR MOTION")
print(f"source temperature (input): {temperature:.0f} K")
print(f"thermal energy kT: {kt:.5f} eV")
print(f"dissociation constant factor, atom only: {k_factor:.1f}")
print(f"dissociation constant factor, net: {k_factor_net:.1f}")
print(f"fraction of iodine atoms in J=1/2: {excited_fraction:.2e}")
print(f"mean iodine excitation energy: {thermal_excitation_kj:.2e} kJ/mol")
print(f"vibrational wavenumber (rough input): {wavenumber:.0f} cm^-1")
print(f"zero-point energy of molecule: {zero_point_kj:.2f} kJ/mol")
print(f"heat-content correction, 0 K to source: {heat_content_kj:.2f} kJ/mol")
print("finished without a failed check")
```

Running it gives:

```
FREE IODINE ATOM
fine-structure splitting (input): 7603 cm^-1
spin-orbit constant zeta: 5068.7 cm^-1
spin-orbit constant zeta: 0.6284 eV
J=3/2 level from weighted mean: -2534.3 cm^-1
J=1/2 level from weighted mean: 5068.7 cm^-1
atomic stabilisation: 2534.3 cm^-1
atomic stabilisation: 0.3142 eV
atomic stabilisation: 30.32 kJ/mol
MODEL BOND, REGIME OF CuI VAPOUR
ionic energy, bonded (input): -1.5 eV
hopping, bonded (input): 1.5 eV
ionic energy, separated (input): 4.5 eV
covalent weight: 0.3333
scalar bond energy: 3.0000 eV
scalar bond energy: 289.5 kJ/mol
bond energy, atomic correction only: 259.1 kJ/mol
molecular shift, second order: -2.12 kJ/mol
molecular shift, full model: -1.92 kJ/mol
bond energy with spin-orbit, full model: 2.7057 eV
bond energy with spin-orbit, full model: 261.1 kJ/mol
net lowering of bond energy: 28.40 kJ/mol
MORE COVALENT BOND OF EQUAL SCALAR STRENGTH
hopping: 2.1213 eV; ionic energy: 0.0 eV
covalent weight: 0.5000
molecular shift, full model: -2.86 kJ/mol
net lowering of bond energy: 27.45 kJ/mol
TEMPERATURE OF USE AND NUCLEAR MOTION
source temperature (input): 800 K
thermal energy kT: 0.06894 eV
dissociation constant factor, atom only: 63.6
dissociation constant factor, net: 47.6
fraction of iodine atoms in J=1/2: 5.76e-07
mean iodine excitation energy: 5.24e-05 kJ/mol
vibrational wavenumber (rough input): 260 cm^-1
zero-point energy of molecule: 1.56 kJ/mol
heat-content correction, 0 K to source: 4.76 kJ/mol
finished without a failed check
```
